# The Friedel Sum Rule from Counting States in a Large Sphere: a numerical check

```python
"""Friedel sum rule for a spin-degenerate free electron gas.

Result under test: a short-range spherical potential changes the number of
electrons at fixed Fermi wave number kF by
    dN = (2/pi) * sum_l (2l+1) * delta_l(kF),
with delta_l continuous in k and zero at infinite k (bound states included).
Internal units: well radius = 1 and hbar^2/(2m) = 1, so energy = k^2.
well = depth of the square well (positive attracts), k = wave number,
l = angular momentum, delta = phase shift in radians.
"""
import numpy as np
from scipy import constants as const
from scipy.optimize import brentq
from scipy.special import spherical_jn, spherical_yn, eval_legendre

LMAX = 8
ELL = np.arange(LMAX + 1)


def principal_phase(l, k, well):
    """Phase shift modulo pi from matching at the well edge."""
    q = np.sqrt(k**2 + well)
    inner = spherical_jn(l, q)
    inner_slope = q * spherical_jn(l, q, derivative=True)
    top = k * spherical_jn(l, k, derivative=True) * inner \
        - inner_slope * spherical_jn(l, k)
    bottom = k * spherical_yn(l, k, derivative=True) * inner \
        - inner_slope * spherical_yn(l, k)
    return np.arctan(top / bottom)


def phase_shifts(k, well):
    """Absolute phase shifts, followed down from large wave number."""
    path = np.geomspace(60.0, k, 600)
    raw = np.array([principal_phase(l, path, well) for l in ELL])
    return np.unwrap(raw, period=np.pi, axis=1)[:, -1]


def displaced_electrons(k, well):
    return 2 / np.pi * np.sum((2 * ELL + 1) * phase_shifts(k, well))


def level_counts(l, energy, well, steps, h):
    """Radial levels below energy for every wall position on the grid.

    The negative pivots of the finite-difference matrix count its
    eigenvalues below the energy (law of inertia)."""
    i = np.arange(1, steps + 1)
    r = i * h
    inside = np.where(r < 1 - h / 4, 1.0, np.where(r < 1 + h / 4, 0.5, 0.0))
    diagonal = 2 + l * (l + 1) / i**2 - h**2 * (energy + well * inside)
    counts, negative, pivot = [], 0, float("inf")
    for entry in diagonal.tolist():
        pivot = entry - 1 / pivot
        if pivot < 0:
            negative += 1
        counts.append(negative)
    return np.array(counts)


def mean_extra_levels(l, k, well):
    """Extra levels below k^2, averaged over walls spanning 20 spacings."""
    h, steps = 0.002, 100000
    extra = level_counts(l, k**2, well, steps, h) \
        - level_counts(l, k**2, 0.0, steps, h)
    window = round(20 * np.pi / (k * h))
    return extra[-window:].mean()


def bound_levels(l, well):
    return int(level_counts(l, 0.0, well, 30000, 0.002)[-1])


def gauss(a, b, n):
    x, w = np.polynomial.legendre.leggauss(n)
    return a + (b - a) * (x + 1) / 2, w * (b - a) / 2


def charge_inside(l, radius, k_fermi, well):
    """Displaced electrons of channel l inside radius, by quadrature of
    the scattering-state density (for wells without bound states)."""
    k, wk = gauss(0, k_fermi, 300)
    k = k[:, None]
    delta = principal_phase(l, k, well)
    q = np.sqrt(k**2 + well)
    edge = k * (np.cos(delta) * spherical_jn(l, k)
                - np.sin(delta) * spherical_yn(l, k))
    r, wr = gauss(0, 1, 40)
    u = edge * r * spherical_jn(l, q * r) / spherical_jn(l, q)
    free = k * r * spherical_jn(l, k * r)
    total = (u**2 - free**2) @ wr
    r, wr = gauss(1, radius, 500)
    free = k * r * spherical_jn(l, k * r)
    u = np.cos(delta) * free - np.sin(delta) * k * r * spherical_yn(l, k * r)
    total = total + (u**2 - free**2) @ wr
    return 2 * (2 * l + 1) * 2 / np.pi * np.dot(wk, total)


def transport_sum(delta):
    following = np.append(delta[1:], 0.0)
    return np.sum((ELL + 1) * np.sin(delta - following)**2)


def well_for_charge(k, charge):
    return brentq(lambda s: displaced_electrons(k, s) - charge, 0.1, 10.0)


# Host: copper-like free electron gas, one electron per atom, fcc lattice
lattice = 0.36e-9
density = 4 / lattice**3
kf_si = (3 * np.pi**2 * density)**(1 / 3)
cell_radius = (3 / (4 * np.pi * density))**(1 / 3)
kf = kf_si * cell_radius
energy_unit = const.hbar**2 / (2 * const.m_e * cell_radius**2) / const.e
fermi_ev = kf**2 * energy_unit
rydberg_ev = const.value("Rydberg constant times hc in eV")

# Impurity: square well filling one atomic cell, one extra electron
well = well_for_charge(kf, 1.0)
delta = phase_shifts(kf, well)

# Level counting: example well, a well with bound levels, and a barrier
binding_well, barrier = 12.0, -1.5
count_table = {}
for strength in (well, binding_well, barrier):
    shifts = phase_shifts(kf, strength)
    counted = np.array([mean_extra_levels(l, kf, strength) for l in range(6)])
    assert np.all(np.abs(counted - shifts[:6] / np.pi) < 2e-3)
    total = np.sum(2 * (2 * np.arange(6) + 1) * counted)
    rule = displaced_electrons(kf, strength)
    assert abs(total - rule) < 0.02
    count_table[strength] = (counted, total, rule)

# Branch from growing strength agrees with branch from large wave number
strengths = np.linspace(0, binding_well, 500)
for l in range(6):
    grown = np.unwrap(principal_phase(l, kf, strengths), period=np.pi)[-1]
    assert abs(grown - phase_shifts(kf, binding_well)[l]) < 1e-9

# Zero-energy phase counts bound levels
threshold_phase = phase_shifts(1e-3, binding_well) / np.pi
bound = [bound_levels(l, binding_well) for l in range(4)]
assert np.all(np.abs(threshold_phase[:4] - bound) < 0.02)
assert sum(bound) > 0
example_bound = sum(bound_levels(l, well) for l in range(3))
assert example_bound == 0

# Density in the infinite gas: sum rule plus Friedel oscillation
far_direct, far_formula = [], []
for radius in (60.0, 60.4, 60.8):
    for l in range(4):
        direct = charge_inside(l, radius, kf, well)
        swing = np.sin(delta[l]) * np.sin(
            2 * kf * radius - l * np.pi + delta[l]) / (2 * kf * radius)
        formula = 2 / np.pi * (2 * l + 1) * (delta[l] - swing)
        # neglected terms are of second order in 1/(kF R)
        assert abs(direct - formula) < 2 * (2 * l + 1) / (kf * radius)**2
        if l == 0:
            far_direct.append(direct)
            far_formula.append(formula)

# Weak well: first-order screening by the density of states
weak = 0.01
assert abs(displaced_electrons(kf, weak) / (1.5 * weak / kf**2) - 1) < 0.01

# Transport cross-section: angular integral against the phase-shift sum
cosine, weight = gauss(-1, 1, 60)
amplitude = sum((2 * l + 1) * np.exp(1j * delta[l]) * np.sin(delta[l])
                * eval_legendre(l, cosine) for l in ELL) / kf
sigma_angle = 2 * np.pi * np.dot(weight, abs(amplitude)**2 * (1 - cosine))
sigma_sum = 4 * np.pi / kf**2 * transport_sum(delta)
assert abs(sigma_angle / sigma_sum - 1) < 1e-10

fraction = 0.01


def resistivity(shifts):
    """Impurity resistivity in micro-ohm cm."""
    sigma = 4 * np.pi / kf_si**2 * transport_sum(shifts)
    return const.hbar * kf_si * fraction * sigma / const.e**2 * 1e8


# Temperature of use: average of the rule over the thermal edge
temperature = 400.0
thermal = const.k * temperature / const.e / energy_unit
t, wt = gauss(-25, 25, 80)
edge_weight = wt / (4 * np.cosh(t / 2)**2)
hot = sum(w * displaced_electrons(np.sqrt(kf**2 + thermal * s), well)
          for s, w in zip(t, edge_weight)) / edge_weight.sum()

print(f"lattice constant (rough input): {lattice*1e9:.2f} nm")
print(f"electron density: {density*1e-27:.2f} nm^-3")
print(f"Fermi wave number: {kf_si*1e-9:.3f} nm^-1")
print(f"Fermi energy: {fermi_ev:.3f} eV")
print(f"atomic-cell radius = well radius: {cell_radius*1e9:.4f} nm")
print(f"kF times well radius: {kf:.4f}")
print(f"well depth for one screening electron: {well*energy_unit:.3f} eV"
      f" = {well*energy_unit/rydberg_ev:.4f} Ry")
print(f"first-order estimate of depth: {2*fermi_ev/3:.3f} eV")
print(f"depth that first binds an s level: {np.pi**2/4*energy_unit:.3f} eV")
print(f"bound levels in example well: {example_bound}")
print("l, delta_l (rad), delta_l/pi, counted levels, electrons in channel:")
for l in range(5):
    print(f"  {l}  {delta[l]:.5f}  {delta[l]/np.pi:.5f}"
          f"  {count_table[well][0][l]:.5f}"
          f"  {2/np.pi*(2*l+1)*delta[l]:.5f}")
for name, strength in (("example well", well), ("binding well", binding_well),
                       ("barrier", barrier)):
    _, total, rule = count_table[strength]
    print(f"{name}: strength {strength:.4f} (hbar^2/2m a^2),"
          f" electrons counted {total:.4f}, sum rule {rule:.4f}")
print("binding well, bound radial levels for l=0..3:", bound)
print("binding well, delta_l/pi near k=0, l=0..3:",
      np.round(threshold_phase[:4], 4).tolist())
for multiple in (1.0, 2.0, 4.0, 8.0):
    inside = sum(charge_inside(l, multiple, kf, well) for l in range(7))
    print(f"displaced electrons within {multiple*cell_radius*1e9:.3f} nm:"
          f" {inside:.4f}")
for radius, direct, formula in zip((60.0, 60.4, 60.8), far_direct, far_formula):
    print(f"s electrons within {radius*cell_radius*1e9:.3f} nm:"
          f" density {direct:.6f}, formula {formula:.6f}")
print(f"transport cross-section: {sigma_sum*(cell_radius*1e9)**2:.5f} nm^2")
print(f"impurity fraction: {fraction*100:.1f} at.%")
print(f"impurity resistivity: {resistivity(delta):.3f} micro-ohm cm")
for scale in (0.8, 1.2):
    other = well_for_charge(kf * scale, 1.0)
    print(f"well radius x {scale}: depth {other*energy_unit/scale**2:.3f} eV,"
          f" bound s levels {bound_levels(0, other)}, resistivity "
          f"{resistivity(phase_shifts(kf*scale, other)):.3f} micro-ohm cm")
misfit = 0.15
reduced = well_for_charge(kf, 1 - misfit)
print(f"volume misfit {misfit:.2f} (rough): charge {1-misfit:.2f}, resistivity"
      f" {resistivity(phase_shifts(kf, reduced)):.3f} micro-ohm cm")
print(f"change of electron number at {temperature:.0f} K: {hot-1:.2e}")
print("verified")
```

Running it gives:

```
lattice constant (rough input): 0.36 nm
electron density: 85.73 nm^-3
Fermi wave number: 13.641 nm^-1
Fermi energy: 7.090 eV
atomic-cell radius = well radius: 0.1407 nm
kF times well radius: 1.9192
well depth for one screening electron: 4.194 eV = 0.3082 Ry
first-order estimate of depth: 4.727 eV
depth that first binds an s level: 4.750 eV
bound levels in example well: 0
l, delta_l (rad), delta_l/pi, counted levels, electrons in channel:
  0  0.61444  0.19558  0.19560  0.39116
  1  0.26853  0.08547  0.08546  0.51285
  2  0.02778  0.00884  0.00916  0.08842
  3  0.00162  0.00051  0.00061  0.00720
  4  0.00006  0.00002  0.00000  0.00035
example well: strength 2.1785 (hbar^2/2m a^2), electrons counted 1.0042, sum rule 1.0000
binding well: strength 12.0000 (hbar^2/2m a^2), electrons counted 7.1855, sum rule 7.1855
barrier: strength -1.5000 (hbar^2/2m a^2), electrons counted -0.5427, sum rule -0.5413
binding well, bound radial levels for l=0..3: [1, 1, 0, 0]
binding well, delta_l/pi near k=0, l=0..3: [0.9997, 1.0, 0.0, 0.0]
displaced electrons within 0.141 nm: 0.7236
displaced electrons within 0.281 nm: 1.0131
displaced electrons within 0.563 nm: 0.9996
displaced electrons within 1.125 nm: 0.9978
s electrons within 8.441 nm: density 0.392763, formula 0.392758
s electrons within 8.497 nm: density 0.391224, formula 0.391211
s electrons within 8.554 nm: density 0.389592, formula 0.389595
transport cross-section: 0.01558 nm^2
impurity fraction: 1.0 at.%
impurity resistivity: 0.873 micro-ohm cm
well radius x 0.8: depth 7.654 eV, bound s levels 1, resistivity 1.675 micro-ohm cm
well radius x 1.2: depth 2.521 eV, bound s levels 0, resistivity 0.522 micro-ohm cm
volume misfit 0.15 (rough): charge 0.85, resistivity 0.674 micro-ohm cm
change of electron number at 400 K: -6.01e-06
verified
```
